# How the Eliashberg transition temperature responds to phonons of different frequency: test program

```python
# Functional derivative G(Om) = dTc/d alpha2F(Om) of the linearized isotropic Eliashberg
# equations (hbar = k_B = 1, energies in meV, ob = Om/Tc).
#   lam(l) = int alpha2F(Om) 2 Om/(Om^2 + (2 pi T l)^2) dOm
#   K_nm = lam(n-m) + lam(n+m+1) - 2 mu_N - delta_nm d_n,  n,m = 0..N-1,
#   d_n = 2n+1 + lam(0) + 2 sum_{l=1..n} lam(l),  1/mu_N = 1/mu + ln(wc/(2 pi N T)).
# Tc: top eigenvalue rho of K is zero; x_n ~ Delta_n/(2n+1) is its unit eigenvector.
# Result under test: G = (1/D) sum_{l>=1} W_l 2 ob/(ob^2 + 4 pi^2 l^2),
#   W_l = sum_{n<l} x_n x_{l-1-n} + 2 sum_n x_{n+l}(x_n - x_{n+l}),  D = -T d rho/dT.
# Claims: linear at small ob; for mu = 0 positive with peak above 2 pi (N >= 2), at large N
# between about 7.2 (strong coupling) and about 10 (weak coupling); for mu > 0 it can be
# negative at high Om.
# A spectrum is (frequencies, weights) with weight = alpha2F dOm.
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import polygamma
from scipy import constants as const

PI = np.pi
K_PER_MEV = const.e * 1e-3 / const.k
rng = np.random.default_rng(1)

def lam_array(spec, T, lmax):
    om, w = spec
    nu = 2 * PI * T * np.arange(lmax + 1)[:, None]
    return (2 * om * w / (om**2 + nu**2)).sum(axis=1)

def mu_eff(mu, wc, N, T):
    return 0.0 if mu == 0 else 1 / (1 / mu + np.log(wc / (2 * PI * N * T)))

def pair_and_diag(lam, N):
    n = np.arange(N)
    M = lam[np.abs(n[:, None] - n)] + lam[n[:, None] + n + 1]
    return M, 2 * n + 1 + 2 * np.cumsum(lam[:N]) - lam[0]

def kernel(lam, m, N):
    M, d = pair_and_diag(lam, N)
    return M - 2 * m - np.diag(d)

def top(spec, mu, wc, N, T):
    K = kernel(lam_array(spec, T, 2 * N), mu_eff(mu, wc, N, T), N)
    e, v = eigh(K, subset_by_index=[N - 1, N - 1])
    return e[0], v[:, 0] * np.sign(v[0, 0])

def tc_sym(spec, mu, wc, N, guess, step=1.2):
    f = lambda T: top(spec, mu, wc, N, T)[0]
    lo, hi = guess / step, guess * step
    while f(lo) < 0: lo /= step
    while f(hi) > 0: hi *= step
    return brentq(f, lo, hi, xtol=1e-14, rtol=1e-13)

def full_axis_eig(spec, mu, wc, N, T, spec_z=None, M=4000):
    # unsymmetrized gap equation on n = -N..N-1, Z from an explicit sum over 2M frequencies
    n, m = np.arange(-N, N), np.arange(-M, M)
    wn = PI * T * (2 * n + 1)
    lz = lam_array(spec if spec_z is None else spec_z, T, M + N)
    Z = 1 + PI * T / wn * (lz[np.abs(n[:, None] - m)] @ np.sign(m + 0.5))
    lg = lam_array(spec, T, 2 * N)
    B = PI * T * (lg[np.abs(n[:, None] - n)] - mu_eff(mu, wc, N, T)) / (Z[:, None] * np.abs(wn))
    return np.linalg.eigvals(B).real.max()

def tc_full(spec, mu, wc, N, T0, spec_z=None):
    f = lambda T: full_axis_eig(spec, mu, wc, N, T, spec_z) - 1
    return brentq(f, 0.97 * T0, 1.03 * T0, xtol=1e-14, rtol=1e-13)

def add_mode(spec, om, w):
    return np.append(spec[0], om), np.append(spec[1], w)

def weights(x):
    N = len(x)
    W = np.convolve(x, x)
    W[:N - 1] += 2 * np.correlate(x, x, 'full')[N:] - 2 * np.cumsum(x[::-1]**2)[::-1][1:]
    return W

def denominator(spec, mu, wc, N, T, x):
    om, w = spec
    W = weights(x)
    nu = 2 * PI * T * np.arange(1, len(W) + 1)[:, None]
    dl = (4 * om * w * nu**2 / (om**2 + nu**2)**2).sum(axis=1)
    return W @ dl + 2 * mu_eff(mu, wc, N, T)**2 * x.sum()**2

def shape(W, ob):
    nu = 2 * PI * np.arange(1, len(W) + 1)
    return np.sum(W * 2 * ob / (ob**2 + nu**2))

def dshape(W, ob):
    nu2 = (2 * PI * np.arange(1, len(W) + 1))**2
    return np.sum(W * (nu2 - ob**2) / (ob**2 + nu2)**2)

def peak(W):
    return brentq(lambda ob: dshape(W, ob), 1.0, 30.0)

def peak_estimate(W):
    l = np.arange(2, len(W) + 1, dtype=float)
    return 2 * PI * (1 + 2 * np.sum(W[1:] / W[0] * (l**2 - 1) / (l**2 + 1)**2))

def solve_with_cutoff(spec, mu, wc):
    T = 1.0
    for _ in range(3):
        N = int(round(wc / (2 * PI * T)))
        T = tc_sym(spec, mu, wc, N, T)
    x = top(spec, mu, wc, N, T)[1]
    return N, T, x, weights(x), denominator(spec, mu, wc, N, T, x)

# algebra: W_l as quadratic form of dK/dlam(l); lam(0) drops out; difference identity
N = 7
y = rng.normal(size=N)
K0 = kernel(np.zeros(2 * N + 1), 0, N)
form = [y @ (kernel(np.eye(2 * N + 1)[l], 0, N) - K0) @ y for l in range(2 * N)]
assert abs(form[0]) < 1e-13 and np.allclose(form[1:], weights(y), atol=1e-12)
assert abs(weights(y).sum() - (2 * y.sum()**2 - ((2 * np.arange(N) + 1) * y**2).sum())) < 1e-11
lam_r = rng.random(2 * N + 2)
My = pair_and_diag(lam_r, N)[0] @ y
u = y - np.append(y[1:], 0.0)
for n in range(N - 1):
    rhs = sum(u[m] * (lam_r[abs(n - m)] - lam_r[n + m + 2]) for m in range(N))
    assert abs(My[n] - My[n + 1] - rhs) < 1e-12

# worked example
c1, c2, sig, lam0, mu, wc = 10.0, 20.0, 1.5, 1.2, 0.10, 200.0
t, gw = np.polynomial.legendre.leggauss(100)
om = 15.5 + 14.5 * t
w1 = 14.5 * gw * (np.exp(-(om - c1)**2 / (2 * sig**2)) + np.exp(-(om - c2)**2 / (2 * sig**2)))
height = lam0 / np.sum(2 * w1 / om)
spec = (om, height * w1)
wlog = np.exp(np.sum(2 * spec[1] / om * np.log(om)) / lam0)
N, Tc, x, W, D = solve_with_cutoff(spec, mu, wc)
print(f"model: Gaussians at {c1:.0f}, {c2:.0f} meV, sigma {sig} meV, support 1-30 meV")
print(f"lambda = {lam0}, mu* = {mu}, wc = {wc:.0f} meV")
print(f"height = {height:.4f}, area = {spec[1].sum():.4f} meV, w_log = {wlog:.3f} meV")
print(f"N = {N}, 2 pi N Tc = {2*PI*N*Tc:.2f} meV, mu_N = {mu_eff(mu, wc, N, Tc):.5f}")
print(f"Tc = {Tc:.5f} meV = {Tc*K_PER_MEV:.3f} K  (1 meV = {K_PER_MEV:.4f} K)")
eig_full = full_axis_eig(spec, mu, wc, N, Tc)
assert abs(eig_full - 1) < 1e-5
print(f"full-axis eigenvalue at Tc = {eig_full:.7f}")
print("lam(1..4) =", " ".join(f"{v:.4f}" for v in lam_array(spec, Tc, 4)[1:]))
print("x_0..x_4 =", " ".join(f"{v:.4f}" for v in x[:5]))
print("W_1..W_5 =", " ".join(f"{v:.4f}" for v in W[:5]))
neg = np.where(W < 0)[0]
print("first l with W_l < 0:", neg[0] + 1 if len(neg) else "none", f", min W = {W.min():.5f}")
h = 1e-4
D_fd = -(top(spec, mu, wc, N, Tc * (1 + h))[0] - top(spec, mu, wc, N, Tc * (1 - h))[0]) / (2 * h)
assert abs(D_fd / D - 1) < 1e-6
print(f"D formula = {D:.5f}, D finite difference = {D_fd:.5f}")
print(f"Coulomb part of D = {2*mu_eff(mu, wc, N, Tc)**2*x.sum()**2:.5f}")
pk = peak(W)
assert 2 * PI < pk < 10 and abs(peak_estimate(W) / pk - 1) < 0.05
G_fd = {}
print("Om/Tc   G formula   G finite difference (dimensionless)")
for ob in [0.2, 1.0, 3.0, 2 * PI, 0.9 * pk, pk, 1.1 * pk, 15.0, 30.0, 100.0]:
    a = 1e-3 * Tc
    g = (tc_full(add_mode(spec, ob * Tc, a), mu, wc, N, Tc)
         - tc_full(add_mode(spec, ob * Tc, -a), mu, wc, N, Tc)) / (2 * a)
    G_fd[ob] = g
    assert abs(g / (shape(W, ob) / D) - 1) < 2e-4
    print(f"{ob:7.3f}  {shape(W, ob)/D:.6f}  {g:.6f}")
assert G_fd[pk] > G_fd[0.9 * pk] and G_fd[pk] > G_fd[1.1 * pk]
assert all(shape(W, ob) > 0 for ob in np.logspace(-2, 5, 200))
slope = np.sum(W / np.arange(1, len(W) + 1)**2) / (2 * PI**2 * D)
assert abs(G_fd[0.2] / 0.2 / slope - 1) < 2e-3   # next order is ob^2/(4 pi^2) = 1e-3
print(f"low-frequency slope dG/d(Om/Tc) = {slope:.5f}")
Gmax = shape(W, pk) / D
print(f"peak: Om/Tc = {pk:.3f}, Om = {pk*Tc:.3f} meV, linearized estimate {peak_estimate(W):.3f}")
print(f"G at peak = {Gmax:.4f} = {Gmax*K_PER_MEV:.3f} K/meV")
# cause of linearity: static mode has no effect, frozen Z gives a 1/Om divergence
T_ref = tc_full(spec, mu, wc, N, Tc)
T_static = tc_full(add_mode(spec, 1e-4, 0.5e-4), mu, wc, N, Tc)
assert abs(T_static / T_ref - 1) < 1e-7
print(f"mode at 1e-4 meV adding lambda = 1: dTc/Tc = {T_static/T_ref-1:.1e}")
a = 1e-4 * Tc
g_frozen = (tc_full(add_mode(spec, 0.2 * Tc, a), mu, wc, N, Tc, spec)
            - tc_full(add_mode(spec, 0.2 * Tc, -a), mu, wc, N, Tc, spec)) / (2 * a)
assert abs(g_frozen / (2 / (0.2 * D)) - 1) < 1e-2
print(f"Z frozen, Om/Tc = 0.2: G = {g_frozen:.3f}, 2 Tc/(Om D) = {2/(0.2*D):.3f}")
# high-frequency limit at this N (for mu > 0 its value depends on the choice of N)
bracket = 2 * x.sum()**2 - ((2 * np.arange(N) + 1) * x**2).sum()
big = 100 * wc
a = 5e-4 * big
g_big = (tc_sym(add_mode(spec, big, a), mu, wc, N, Tc, 1.02)
         - tc_sym(add_mode(spec, big, -a), mu, wc, N, Tc, 1.02)) / (2 * a)
assert abs(g_big * big / Tc / (2 * bracket / D) - 1) < 2e-3
print(f"sum x = {x.sum():.4f}, sum W = {bracket:.4f}")
print(f"limit G Om/Tc = {2*bracket/D:.4f}, finite difference = {g_big*big/Tc:.4f}")
area = 0.1
dT = tc_sym(add_mode(spec, pk * Tc, area), mu, wc, N, Tc) - Tc
assert abs(dT / (Gmax * area) - 1) < 0.05
print(f"area {area} meV added at peak: linear dTc = {Gmax*area:.5f} meV, exact = {dT:.5f} meV")
print(f"  in kelvin: linear {Gmax*area*K_PER_MEV:.3f} K, exact {dT*K_PER_MEV:.3f} K")

# same spectrum at mu = 0: power iteration keeps positive decreasing vectors
T0 = tc_sym(spec, 0, 1, 60, 1.3)
x0 = top(spec, 0, 1, 60, T0)[1]
M0, d0 = pair_and_diag(lam_array(spec, T0, 120), 60)
v = np.ones(60)
for _ in range(1500):
    v = M0 @ v / d0
    growth = np.linalg.norm(v)
    v /= growth
    assert v.min() > 0 and np.all(np.diff(v) < 0)
assert abs(growth - 1) < 1e-9 and np.allclose(v, x0, atol=1e-9)
T0b = tc_sym(spec, 0, 1, 120, T0)
assert abs(T0b / T0 - 1) < 1e-4
assert abs(peak(weights(top(spec, 0, 1, 120, T0b)[1])) / peak(weights(x0)) - 1) < 1e-4
W0, D0 = weights(x0), denominator(spec, 0, 1, 60, T0, x0)
print(f"mu*=0, N=60: Tc = {T0:.4f} meV, peak Om/Tc = {peak(W0):.3f}, G = {shape(W0, peak(W0))/D0:.4f}")
lowest = 1e9
for _ in range(20):
    f3, l3 = rng.uniform(0.2, 5, 3), rng.uniform(0.2, 1, 3)
    s3 = (f3, l3 * f3 / 2)
    T3 = tc_sym(s3, 0, 1, 80, 0.1 * f3.mean(), 1.5)
    x3 = top(s3, 0, 1, 80, T3)[1]
    assert x3.min() > 0 and np.all(np.diff(x3) < 0) and weights(x3).min() > 0
    lowest = min(lowest, peak(weights(x3)))
assert lowest > 2 * PI
print(f"20 random spectra, mu*=0: lowest peak Om/Tc = {lowest:.3f}, 2 pi = {2*PI:.3f}")

# universal weak- and strong-coupling limits for mu = 0
l = np.arange(1, 200001)
W_weak = 2 * np.cumsum(1 / (2.0 * l - 1)) / l - 0.5 * polygamma(1, l + 0.5)
xw = 1 / (2.0 * np.arange(200000) + 1)
for k in range(1, 6):
    direct = xw[:k] @ xw[:k][::-1] + 2 * xw[k:] @ (xw[:-k] - xw[k:])
    assert abs(direct - W_weak[k - 1]) < 1e-8
Ns = 200
inv_sq = np.append(0.0, 1.0 / np.arange(1, 2 * Ns + 1)**2)
odd = 2.0 * np.arange(Ns) + 1
e, vec = np.linalg.eigh((kernel(inv_sq, 0, Ns) + np.diag(odd)) / np.sqrt(np.outer(odd, odd)))
xs = np.abs(vec[:, -1]) / np.sqrt(odd)
xs /= xs[0]
W_strong = weights(xs)
pk_weak, pk_strong, coef = peak(W_weak), peak(W_strong), np.sqrt(e[-1]) / (2 * PI)
assert abs(peak_estimate(W_strong) / pk_strong - 1) < 0.02
print("weak limit   W_1..W_4 (x_0=1) =", " ".join(f"{v:.4f}" for v in W_weak[:4]))
print("strong limit x_1..x_3 (x_0=1) =", " ".join(f"{v:.4f}" for v in xs[1:4]))
print("strong limit W_1..W_4 (x_0=1) =", " ".join(f"{v:.4f}" for v in W_strong[:4]))
print(f"peak Om/Tc: weak {pk_weak:.3f}, strong {pk_strong:.3f} (estimate {peak_estimate(W_strong):.3f})")
print(f"strong limit Tc/sqrt(lambda <Om^2>) = {coef:.4f}")
print("Einstein, mu*=0: lambda, N, Tc/Om_E, peak Om/Tc, G at peak, slope")
peaks, first_w, tcs = [], [], []
for lam in [0.2, 0.3, 0.5, 1.0, 2.0, 5.0, 1000.0]:
    guess = 0.25 / np.sqrt(np.expm1(2 / lam))
    Ne = int(np.clip(10 / (2 * PI * guess), 60, 600))
    se = (np.array([1.0]), np.array([lam / 2]))
    Te = tc_sym(se, 0, 1, Ne, guess)
    xe = top(se, 0, 1, Ne, Te)[1]
    We, De = weights(xe), denominator(se, 0, 1, Ne, Te, xe)
    assert np.all(np.diff(xe) < 0) and We.min() > 0 and De > 0
    signs = np.sign([dshape(We, ob) for ob in np.logspace(-1, 4, 150)])
    assert np.sum(np.diff(signs) != 0) == 1
    peaks.append(peak(We)); first_w.append(We[0] / xe[0]**2); tcs.append(Te)
    sl = np.sum(We / np.arange(1, len(We) + 1)**2) / (2 * PI**2 * De)
    print(f"{lam:7.1f} {Ne:4d} {Te:.5f} {peaks[-1]:.3f} {shape(We, peaks[-1])/De:.5f} {sl:.6f}")
assert np.all(np.diff(peaks) < 0) and pk_strong < peaks[-2] and peaks[0] < pk_weak
# at lambda = 0.2 the gap is flat only up to Om_E, about 90 Matsubara steps
assert abs(peaks[0] / pk_weak - 1) < 0.02 and abs(first_w[0] / W_weak[0] - 1) < 0.01
assert abs(peaks[-1] / pk_strong - 1) < 5e-3 and abs(tcs[-1] / np.sqrt(1000) / coef - 1) < 2e-3

# counterexample to positivity: large mu* with a high cutoff
mu2, wc2 = 0.5, 1000.0
N2, T2, x2, W2, D2 = solve_with_cutoff(spec, mu2, wc2)
a = 5e-4 * wc2
g_neg = (tc_sym(add_mode(spec, wc2, a), mu2, wc2, N2, T2, 1.02)
         - tc_sym(add_mode(spec, wc2, -a), mu2, wc2, N2, T2, 1.02)) / (2 * a)
assert g_neg < 0 and W2.sum() < 0 and abs(g_neg / (shape(W2, wc2 / T2) / D2) - 1) < 1e-3
zero = brentq(lambda ob: shape(W2, ob), peak(W2), wc2 / T2)
print(f"mu* = {mu2}, wc = {wc2:.0f} meV: N = {N2}, Tc = {T2:.4f} meV, peak Om/Tc = {peak(W2):.3f}")
print(f"  sum x = {x2.sum():.4f}, sum W = {W2.sum():.4f}, D = {D2:.4f}")
print(f"  G = 0 at Om = {zero*T2:.1f} meV (Om/Tc = {zero:.1f})")
print(f"  G(wc): formula {shape(W2, wc2/T2)/D2:.4e}, finite difference {g_neg:.4e}")
print("verified")
```

Printed output:

```
model: Gaussians at 10, 20 meV, sigma 1.5 meV, support 1-30 meV
lambda = 1.2, mu* = 0.1, wc = 200 meV
height = 1.0450, area = 7.8581 meV, w_log = 12.225 meV
N = 25, 2 pi N Tc = 197.37 meV, mu_N = 0.09987
Tc = 1.25647 meV = 14.581 K  (1 meV = 11.6045 K)
full-axis eigenvalue at Tc = 1.0000001
lam(1..4) = 0.8208 0.4639 0.2810 0.1834
x_0..x_4 = 0.9599 0.2548 0.1025 0.0445 0.0184
W_1..W_5 = 1.3183 0.6872 0.3527 0.1741 0.0768
first l with W_l < 0: 7 , min W = -0.04066
D formula = 1.18425, D finite difference = 1.18425
Coulomb part of D = 0.03242
Om/Tc   G formula   G finite difference (dimensionless)
  0.200  0.013169  0.013169
  1.000  0.064459  0.064459
  3.000  0.164965  0.164965
  6.283  0.226422  0.226422
  6.724  0.228180  0.228180
  7.471  0.229212  0.229212
  8.218  0.228384  0.228384
 15.000  0.192202  0.192202
 30.000  0.122958  0.122958
100.000  0.038359  0.038359
low-frequency slope dG/d(Om/Tc) = 0.06590
peak: Om/Tc = 7.471, Om = 9.387 meV, linearized estimate 7.425
G at peak = 0.2292 = 2.660 K/meV
mode at 1e-4 meV adding lambda = 1: dTc/Tc = 2.1e-10
Z frozen, Om/Tc = 0.2: G = 8.459, 2 Tc/(Om D) = 8.444
sum x = 1.2749, sum W = 2.0438
limit G Om/Tc = 3.4516, finite difference = 3.4517
area 0.1 meV added at peak: linear dTc = 0.02292 meV, exact = 0.02274 meV
  in kelvin: linear 0.266 K, exact 0.264 K
mu*=0, N=60: Tc = 1.7208 meV, peak Om/Tc = 7.645, G = 0.2375
20 random spectra, mu*=0: lowest peak Om/Tc = 7.391, 2 pi = 6.283
weak limit   W_1..W_4 (x_0=1) = 1.5326 1.0882 0.8570 0.7137
strong limit x_1..x_3 (x_0=1) = 0.2286 0.0704 0.0275
strong limit W_1..W_4 (x_0=1) = 1.3778 0.6010 0.2533 0.1165
peak Om/Tc: weak 9.777, strong 7.250 (estimate 7.216)
strong limit Tc/sqrt(lambda <Om^2>) = 0.1827
Einstein, mu*=0: lambda, N, Tc/Om_E, peak Om/Tc, G at peak, slope
    0.2  600 0.00182 9.740 0.66909 0.171280
    0.3  178 0.00992 9.404 0.60112 0.155780
    0.5   60 0.03943 8.463 0.45479 0.123117
    1.0   60 0.11462 7.649 0.25596 0.072796
    2.0   60 0.21174 7.400 0.16808 0.048644
    5.0   60 0.37993 7.301 0.13214 0.038519
 1000.0   60 5.77633 7.251 0.11419 0.033412
mu* = 0.5, wc = 1000 meV: N = 189, Tc = 0.8404 meV, peak Om/Tc = 7.441
  sum x = 0.5682, sum W = -0.9803, D = 1.1259
  G = 0 at Om = 400.5 meV (Om/Tc = 476.5)
  G(wc): formula -1.0143e-03, finite difference -1.0143e-03
verified
```
